# Does a hotter ampoule deliver more vapour through a cold passage?: verification in Python

```python
"""
Result under test: carrier gas saturated with precursor in an ampoule at T_a
passes a colder tube wall at T_c.  With p_c = p_s(T_c), steady outlet pressure is
    p_out = p_a                    if p_a <= p_c (wall dries out if p_a < p_c)
    p_out = p_c + g*(p_a - p_c)    if p_a >  p_c (wall stays wet)
where the leak factor g falls exponentially with cold length, so p_out -> p_c.
Symbols: p_s saturation pressure, latent = heat of vaporization per molecule,
D = vapour diffusivity, Q = volume flow, zeta = pi*D*length/(2*Q),
x = radius / tube radius.  SI units inside, except the atomic-unit solid test.
The precursor and carrier parameters are rough round model values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

kB, eV, amu = const.k, const.e, const.atomic_mass
torr = const.atm / 760
sccm = 1e-6 * const.atm / (kB * 273.15) / 60      # molecules per second

# ---- model parameters ----
T_cold, p_cold = 350.0, 0.20 * torr
latent = 0.70 * eV
P_total, carrier = 50 * torr, 50 * sccm
D = 0.90e-4             # vapour diffusivity at T_cold and P_total
D_heat = 4.4e-4         # thermal diffusivity of carrier, same conditions
R = 2e-3
L_long, L_short = 0.10, 0.01
mass, carrier_mass = 400 * amu, 28 * amu
density, tension, viscosity = 1300.0, 0.025, 2.0e-5
block_loss = 10.0 * 0.01          # W/K: 10 W/m2K over 100 cm2
cp_change = -8 * kB               # vapour minus liquid heat capacity
Q = carrier * kB * T_cold / P_total
mol_volume = mass / density


def p_sat(T):
    return p_cold * np.exp(latent / kB * (1 / T_cold - 1 / T))


def zeta(length, diffusivity=D):
    return np.pi * diffusivity * length / (2 * Q)


def outlet(p_in, p_wall, leak):
    return p_in if p_in <= p_wall else p_wall + leak * (p_in - p_wall)


def delivered(p):
    return carrier * p / (P_total - p)


# ---- saturation slope: oscillator solid and its vapour, atomic units ----
m_au = mass / const.m_e
hartree = const.physical_constants["Hartree energy"][0]
tau0 = kB * T_cold / hartree
bind, omega = 0.026, 2e-4


def ln_p_solid(tau):
    mu_solid = -bind + 3 * tau * np.log(2 * np.sinh(omega / (2 * tau)))

    def mismatch(ln_p):
        mu_gas = tau * (ln_p - np.log(tau)
                        + 1.5 * np.log(2 * np.pi / (m_au * tau)))
        return mu_gas - mu_solid
    return brentq(mismatch, -200, 50, xtol=1e-12)


step = 1e-3 * tau0
slope = (ln_p_solid(tau0 + step) - ln_p_solid(tau0 - step)) / (2 * step)
h_gas = 2.5 * tau0
h_solid = -bind + 1.5 * omega / np.tanh(omega / (2 * tau0))
assert abs(slope * tau0**2 / (h_gas - h_solid) - 1) < 1e-4

# ---- integrated Clapeyron equation, constant and variable latent heat ----
T_hot = 390.0
ln_ratio = quad(lambda T: latent / (kB * T**2), T_cold, T_hot)[0]
assert abs(p_cold * np.exp(ln_ratio) / p_sat(T_hot) - 1) < 1e-8
ln_var = quad(lambda T: (latent + cp_change * (T - T_cold)) / (kB * T**2),
              T_cold, T_hot)[0]
cp_effect = np.exp(ln_var - ln_ratio) - 1

# ---- wall collision rate from the Maxwell velocity distribution ----
v_th = np.sqrt(kB * T_cold / mass)
mean_in = quad(lambda s: s * np.exp(-s * s / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
rate_def = p_cold / (kB * T_cold) * v_th * mean_in
rate_formula = p_cold / np.sqrt(2 * np.pi * mass * kB * T_cold)
assert abs(rate_def / rate_formula - 1) < 1e-7


# ---- finite-volume solution of diffusion in parabolic tube flow ----
class TubeFlow:
    def __init__(self, cells, wall_resistance=0.0):
        edge = np.linspace(0, 1, cells + 1)
        dx = edge[1]
        self.area = np.diff(edge**2 / 2)
        self.w = np.diff(edge**2 / 2 - edge**4 / 4)
        face = edge[1:-1] / dx
        diag = np.zeros(cells)
        diag[:-1] += face
        diag[1:] += face
        diag[-1] += 1 / (dx / 2 + wall_resistance)
        self.M = np.diag(diag) - np.diag(face, 1) - np.diag(face, -1)
        self.root = np.sqrt(self.w)
        self.rates, self.modes = eigh(self.M / np.outer(self.root, self.root))

    def field(self, z):
        start = self.modes.T @ self.root
        return self.modes @ (np.exp(-self.rates * z) * start) / self.root

    def leak(self, z):
        return 4 * np.sum(self.w * self.field(z))


tube, coarse = TubeFlow(300), TubeFlow(150)
g_long, g_short = tube.leak(zeta(L_long)), tube.leak(zeta(L_short))
mesh_shift = abs(coarse.leak(zeta(L_long)) / g_long - 1)
assert mesh_shift < 5e-3

# ---- the same leak factor from the power series ----


def series(lam, terms=40):
    a = [1.0, -lam**2 / 4]
    for n in range(2, terms):
        a.append(-lam**2 * (a[n - 1] - a[n - 2]) / (4 * n * n))
    return np.array(a)


lam1 = brentq(lambda lam: series(lam).sum(), 2, 3)
coef = series(lam1)


def mode(x):
    return np.polynomial.polynomial.polyval(x * x, coef)


overlap = quad(lambda x: x * (1 - x * x) * mode(x), 0, 1)[0]
norm = quad(lambda x: x * (1 - x * x) * mode(x)**2, 0, 1)[0]
amplitude = 4 * overlap**2 / norm
g_series_long = amplitude * np.exp(-lam1**2 * zeta(L_long))
g_series_short = amplitude * np.exp(-lam1**2 * zeta(L_short))
assert abs(tube.rates[0] / lam1**2 - 1) < 1e-3
assert abs(g_series_long / g_long - 1) < 5e-3
assert abs(g_series_short - g_short) < 5e-3

# ---- Poiseuille flow from the discrete momentum balance ----
speed = np.linalg.solve(tube.M, tube.area)
assert abs(16 * np.sum(tube.area * speed) - 1) < 1e-3
pressure_drop = 8 * viscosity * L_long * Q / (np.pi * R**4)


# ---- wall inventory evolving in time: does the wall dry or stay wet? ----
def evolve(p_in, film, steps=800, cells=40):
    stock = np.full(cells, film)
    exchange = lam1**2 * zeta(L_long) / cells
    history = []
    for _ in range(steps):
        p = p_in
        for i in range(cells):
            gain = exchange * (p_cold - p) / (1 + exchange)
            gain = min(gain, stock[i])
            p += gain
            stock[i] -= gain
        history.append(p)
    return history[0], history[-1], stock.sum()


cool_first, cool_last, cool_stock = evolve(p_sat(340.0), 0.5 * torr)
_, hot_last, hot_stock = evolve(p_sat(T_hot), 0.0)
assert cool_first > 1.5 * p_sat(340.0)
assert cool_stock < 1e-9 * torr
assert abs(cool_last / outlet(p_sat(340.0), p_cold, g_long) - 1) < 1e-6
assert hot_stock > 0
assert abs(hot_last / outlet(p_sat(T_hot), p_cold, g_long) - 1) < 0.02

# ---- the claim itself: long passage caps, short passage does not ----
p_hot, p_mid = p_sat(T_hot), p_sat(370.0)
out_long = outlet(p_hot, p_cold, g_long)
out_short = outlet(p_hot, p_cold, g_short)
rise_long = delivered(out_long) / delivered(outlet(p_mid, p_cold, g_long))
rise_short = delivered(out_short) / delivered(outlet(p_mid, p_cold, g_short))
assert p_hot / p_mid > 2.5 and rise_long < 1.02 and rise_short > 1.5
p_warm = p_sat(360.0)
out_warm = outlet(p_hot, p_warm, g_long)

# ---- neglected effects ----
surface_speed = 0.1 * np.sqrt(kB * T_cold / (2 * np.pi * mass))
slow_wall = TubeFlow(300, D / (R * surface_speed))
out_slow = outlet(p_hot, p_cold, slow_wall.leak(zeta(L_long)))
g_warm_gas = tube.leak(zeta(L_long) * (T_hot / T_cold)**0.75)

x_in, x_wall = p_hot / P_total, p_cold / P_total
film = solve_ivp(lambda z, x: -(1 - x)**2 * lam1**2
                 * np.log((1 - x_wall) / (1 - x)),
                 (0, zeta(L_short)), [x_in], rtol=1e-9, atol=1e-12).y[0, -1]
dilute = x_wall + (x_in - x_wall) * np.exp(-lam1**2 * zeta(L_short))
nondilute = film / dilute - 1

mean_speed = Q / (np.pi * R**2)
peclet = 2 * R * mean_speed / D
reynolds = (carrier_mass * P_total / (kB * T_cold)
            * mean_speed * 2 * R / viscosity)
poynting = np.exp(mol_volume * P_total / (kB * T_cold)) - 1

condensed = delivered(p_hot) - delivered(out_long)
fill_minutes = np.pi * R**2 * L_long / (condensed * mol_volume) / 60


def heat_load(T_wall):
    vapour = latent * (delivered(p_hot) - delivered(p_sat(T_wall)))
    return vapour + 3.5 * kB * carrier * (T_hot - T_wall)


T_block = brentq(lambda T: block_loss * (T - T_cold) - heat_load(T),
                 T_cold, T_hot)

# ---- supersaturation inside the cooling gas and the droplet barrier ----
# The gas is given the carrier's thermal diffusivity; the vapour's own heat
# capacity is left out, and would lower S and raise the barrier.
best = (np.inf, 1.0, T_cold, p_cold)
S_max = 0.0
for z in np.geomspace(5e-4, L_long, 80):
    T_gas = T_cold + (T_hot - T_cold) * tube.field(zeta(z, D_heat))
    p_gas = p_cold + (p_hot - p_cold) * tube.field(zeta(z))
    S = p_gas / p_sat(T_gas)
    S_max = max(S_max, S.max())
    log_S = np.log(np.maximum(S, 1.01))
    height = (16 * np.pi / 3 * tension**3 * mol_volume**2
              / ((kB * T_gas)**3 * log_S**2))
    i = np.argmin(height)
    if height[i] < best[0]:
        best = (height[i], S[i], T_gas[i], p_gas[i])
barrier, S_b, T_b, p_b = best
assert S_max > 1.5


def droplet_cost(r_nm):
    r = r_nm * 1e-9
    return (4 * np.pi * r**2 * tension / (kB * T_b)
            - 4 / 3 * np.pi * r**3 * np.log(S_b) / mol_volume)


peak = minimize_scalar(lambda r: -droplet_cost(r), bounds=(0.1, 15),
                       method="bounded")
assert abs(-peak.fun / barrier - 1) < 1e-5
r_crit = peak.x * 1e-9
hits = p_b / np.sqrt(2 * np.pi * mass * kB * T_b) * 4 * np.pi * r_crit**2
log_droplets = (np.log10(hits * p_b / (kB * T_b) * np.pi * R**2 * L_long)
                - barrier / np.log(10))
assert log_droplets < -6

# ---- printed numbers ----
print(f"cold wall temperature: {T_cold:.0f} K")
print(f"cap p_s(T_c): {p_cold/torr:.3f} Torr = {p_cold:.1f} Pa")
print(f"latent heat per molecule: {latent/eV:.2f} eV")
print(f"total pressure: {P_total/torr:.0f} Torr")
print(f"carrier flow: {carrier/sccm:.0f} sccm")
print(f"volume flow at cold wall: {Q*1e6:.2f} cm3/s")
print(f"vapour diffusivity: {D*1e4:.2f} cm2/s")
print(f"thermal diffusivity: {D_heat*1e4:.2f} cm2/s")
print(f"tube radius: {R*100:.2f} cm")
print(f"cold lengths: {L_long*100:.0f} and {L_short*100:.0f} cm")
print(f"precursor mass: {mass/amu:.0f} u; carrier {carrier_mass/amu:.0f} u")
print(f"liquid density: {density/1000:.2f} g/cm3")
print(f"surface tension: {tension:.3f} N/m")
print(f"carrier viscosity: {viscosity:.1e} Pa s")
print(f"first eigenvalue lambda: {lam1:.4f}; squared {lam1**2:.4f}")
print(f"series amplitude A: {amplitude:.4f}")
print(f"zeta: long {zeta(L_long):.4f}, short {zeta(L_short):.4f}")
print(f"leak g, long: full {g_long:.5f}, one term {g_series_long:.5f}")
print(f"leak g, short: full {g_short:.4f}, one term {g_series_short:.4f}")
print(f"mesh 150 to 300 cells, shift of long g: {100*mesh_shift:.3f} %")
print("T_a K | p_a Torr | p_out long, short Torr | flow long, short sccm")
for T in (340.0, 350.0, 360.0, 370.0, 380.0, 390.0):
    pa = p_sat(T)
    a, b = outlet(pa, p_cold, g_long), outlet(pa, p_cold, g_short)
    print(f"{T:.0f} | {pa/torr:.3f} | {a/torr:.4f}, {b/torr:.4f} | "
          f"{delivered(a)/sccm:.4f}, {delivered(b)/sccm:.4f}")
print(f"370 to 390 K: ampoule pressure ratio {p_hot/p_mid:.3f}")
print(f"370 to 390 K: flow ratio long {rise_long:.4f}, short {rise_short:.3f}")
print(f"ampoule output at 390 K: {delivered(p_hot)/sccm:.3f} sccm")
print(f"condensed at 390 K, long: {condensed/sccm:.3f} sccm")
print(f"condensed share: {100*condensed/delivered(p_hot):.1f} %")
print(f"wall at 360 K: cap {p_warm/torr:.3f} Torr")
print(f"wall at 360 K: p_out {out_warm/torr:.4f} Torr")
print(f"wall at 360 K: flow {delivered(out_warm)/sccm:.4f} sccm")
print(f"340 K ampoule, old film: outlet first {cool_first/torr:.4f} Torr")
print(f"340 K ampoule, film gone: outlet {cool_last/torr:.4f} Torr")
print(f"sticking 0.1 at wall: long p_out {out_slow/torr:.4f} Torr")
print(f"gas at 390 K throughout: long g {g_warm_gas:.5f}")
print(f"non-dilute flow, short p_out change: {100*nondilute:.2f} %")
print(f"Peclet number {peclet:.1f}; Reynolds number {reynolds:.1f}")
print(f"pressure drop, long: {pressure_drop/torr:.3f} Torr")
print(f"heat capacity change {cp_change/kB:.0f} kB: p_a {100*cp_effect:.1f} %")
print(f"total pressure on liquid: p_s change {100*poynting:.3f} %")
print(f"block heat loss coefficient: {block_loss:.2f} W/K")
print(f"heat load on block (latent + carrier): {heat_load(T_block):.3f} W")
print(f"self-heated block: {T_block:.2f} K, cap {p_sat(T_block)/torr:.3f} Torr")
print(f"largest supersaturation in gas: {S_max:.2f}")
print(f"lowest droplet barrier: {barrier:.0f} kT, radius {peak.x:.2f} nm")
print(f"log10 of droplets per second in bore: {log_droplets:.0f}")
print(f"time to condense one bore volume: {fill_minutes:.1f} min")
print("done: every assertion held")
```

It prints:

```
cold wall temperature: 350 K
cap p_s(T_c): 0.200 Torr = 26.7 Pa
latent heat per molecule: 0.70 eV
total pressure: 50 Torr
carrier flow: 50 sccm
volume flow at cold wall: 16.23 cm3/s
vapour diffusivity: 0.90 cm2/s
thermal diffusivity: 4.40 cm2/s
tube radius: 0.20 cm
cold lengths: 10 and 1 cm
precursor mass: 400 u; carrier 28 u
liquid density: 1.30 g/cm3
surface tension: 0.025 N/m
carrier viscosity: 2.0e-05 Pa s
first eigenvalue lambda: 2.7044; squared 7.3136
series amplitude A: 0.8191
zeta: long 0.8710, short 0.0871
leak g, long: full 0.00140, one term 0.00140
leak g, short: full 0.4352, one term 0.4332
mesh 150 to 300 cells, shift of long g: 0.002 %
T_a K | p_a Torr | p_out long, short Torr | flow long, short sccm
340 | 0.101 | 0.1011, 0.1011 | 0.1013, 0.1013
350 | 0.200 | 0.2000, 0.2000 | 0.2008, 0.2008
360 | 0.381 | 0.2003, 0.2788 | 0.2011, 0.2804
370 | 0.701 | 0.2007, 0.4181 | 0.2015, 0.4217
380 | 1.250 | 0.2015, 0.6568 | 0.2023, 0.6655
390 | 2.162 | 0.2028, 1.0537 | 0.2036, 1.0764
370 to 390 K: ampoule pressure ratio 3.083
370 to 390 K: flow ratio long 1.0102, short 2.553
ampoule output at 390 K: 2.260 sccm
condensed at 390 K, long: 2.056 sccm
condensed share: 91.0 %
wall at 360 K: cap 0.381 Torr
wall at 360 K: p_out 0.3836 Torr
wall at 360 K: flow 0.3865 sccm
340 K ampoule, old film: outlet first 0.1997 Torr
340 K ampoule, film gone: outlet 0.1011 Torr
sticking 0.1 at wall: long p_out 0.2031 Torr
gas at 390 K throughout: long g 0.00082
non-dilute flow, short p_out change: 2.60 %
Peclet number 57.4; Reynolds number 16.6
pressure drop, long: 0.039 Torr
heat capacity change -8 kB: p_a -4.4 %
total pressure on liquid: p_s change 0.071 %
block heat loss coefficient: 0.10 W/K
heat load on block (latent + carrier): 0.144 W
self-heated block: 351.44 K, cap 0.220 Torr
largest supersaturation in gas: 7.15
lowest droplet barrier: 153 kT, radius 2.67 nm
log10 of droplets per second in bore: -42
time to condense one bore volume: 44.5 min
done: every assertion held
```
